**Reduced moment for internal rotation of two coaxial symmetric tops**

For axial moments I1 and I2, the torsional moment is Ir = I1 I2/(I1 + I2), where the torsion angle α is the difference of the two tops' axial angles. The program asserts that the separated kinetic energy agrees with the energy of explicitly moving atoms, and that Ir agrees with the inverse atomic mass matrix. It also asserts the separated differential operator on a trial product, and the K-dependent boundary phase against a direct two-angle diagonalization, where K is the axial quantum number. Further assertions cover factorization of the partition function, the high-barrier gap, the classical limits and the failure of the product rule for a chlorinated top. For rough methylsilane-like parameters the output gives Ir = 2.071 amu Å² and a gap of 22.6 meV from the torsional ground level to the lower tunnelling component of the first excited level. The torsional entropy is 10.67 J/(mol K) at 298.15 K and 17.95 J/(mol K) at 1000 K. The program also sizes the effects of a barrier error, a sixfold potential term and a bending-averaged Ir that is held constant with temperature.

## Check in Python

```python
"""Two coaxial symmetric tops: separation of overall and internal rotation.

Result under test: with axial moments I1, I2 and torsion angle
alpha = chi2 - chi1, the kinetic energy is that of a rigid symmetric top
(transverse moment IB, axial moment I1 + I2) plus Ir*(d alpha/dt)**2/2,
where Ir = I1*I2/(I1 + I2).  The torsional wave function obeys
u(alpha + 2 pi) = exp(2 pi i K I1/(I1 + I2)) u(alpha), K = axial quantum number.
Units: moments in amu angstrom^2, energies in meV, entropies in J/(mol K).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import i0e

AMU_A2 = const.atomic_mass * const.angstrom**2
MEV = 1e-3 * const.e
KB = const.k / MEV
R_GAS = const.R
TETRA = np.arccos(-1 / 3)
EZ = np.array([0.0, 0.0, 1.0])


def rotor_constant(moment):
    """hbar^2/(2*moment) in meV."""
    return const.hbar**2 / (2 * moment * AMU_A2) / MEV


def make_top(heavy_mass, heavy_z, outward, masses, lengths, bends):
    """One heavy atom on the z axis with three ligands around it."""
    polar = TETRA + np.asarray(bends)
    azimuth = 2 * np.pi * np.arange(3) / 3
    lengths = np.asarray(lengths)
    radius = lengths * np.sin(polar)
    z = heavy_z - outward * lengths * np.cos(polar)
    ligands = np.column_stack([radius * np.cos(azimuth),
                               radius * np.sin(azimuth), z])
    return (np.array([heavy_mass, *masses]),
            np.vstack([[0.0, 0.0, heavy_z], ligands]))


def rot_z(a):
    return np.array([[np.cos(a), -np.sin(a), 0],
                     [np.sin(a), np.cos(a), 0], [0, 0, 1]])


def rot_y(a):
    return np.array([[np.cos(a), 0, np.sin(a)],
                     [0, 1, 0], [-np.sin(a), 0, np.cos(a)]])


def axial_moment(top):
    return float(np.sum(top[0] * (top[1][:, 0]**2 + top[1][:, 1]**2)))


def mass_matrix(top_a, top_b, alpha):
    """Mass matrix for rates (wx, wy, wz, d alpha/dt), frame fixed in top a."""
    mass = np.concatenate([top_a[0], top_b[0]])
    xyz = np.vstack([top_a[1], top_b[1] @ rot_z(alpha).T])
    in_b = np.repeat([0.0, 1.0], [len(top_a[0]), len(top_b[0])])
    fields = [np.cross(axis, xyz) for axis in np.eye(3)]
    fields.append(np.cross(EZ, xyz) * in_b[:, None])
    fields = np.array([v - mass @ v / mass.sum() for v in fields])
    return np.einsum('n,inx,jnx->ij', mass, fields, fields)


def atomic_reduced_moment(top_a, top_b, alpha):
    return 1 / np.linalg.inv(mass_matrix(top_a, top_b, alpha))[3, 3]


# ---------------------------------------------------------------- the model
M_H, M_C, M_SI, M_CL = 1.008, 12.011, 28.085, 35.45
R_CH, R_SIH, R_CSI, V3 = 1.09, 1.48, 1.87, 70.0
methyl = make_top(M_C, 0.0, -1, [M_H] * 3, [R_CH] * 3, [0] * 3)
silyl = make_top(M_SI, R_CSI, 1, [M_H] * 3, [R_SIH] * 3, [0] * 3)
I1, I2 = axial_moment(methyl), axial_moment(silyl)
I_SUM = I1 + I2
IR = I1 * I2 / I_SUM
IB = mass_matrix(methyl, silyl, 0.0)[0, 0]
F = rotor_constant(IR)

# Test: kinetic energy from moving atoms against the separated expression.
rng = np.random.default_rng(7)
all_mass = np.concatenate([methyl[0], silyl[0]])


def lab_positions(q):
    theta, phi, chi1, chi2 = q
    tilt = rot_z(phi) @ rot_y(theta)
    return np.vstack([methyl[1] @ (tilt @ rot_z(chi1)).T,
                      silyl[1] @ (tilt @ rot_z(chi2)).T])


kinetic_error = 0.0
for _ in range(30):
    q, rate = rng.uniform(0.3, 2.8, 4), rng.normal(size=4)
    step = 1e-4
    vel = (lab_positions(q + step * rate)
           - lab_positions(q - step * rate)) / (2 * step)
    vel = vel - all_mass @ vel / all_mass.sum()
    t_atoms = 0.5 * np.sum(all_mass[:, None] * vel**2)
    chi_rate = (I1 * rate[2] + I2 * rate[3]) / I_SUM
    t_separated = (0.5 * IB * (rate[0]**2 + (np.sin(q[0]) * rate[1])**2)
                   + 0.5 * I_SUM * (chi_rate + np.cos(q[0]) * rate[1])**2
                   + 0.5 * IR * (rate[3] - rate[2])**2)
    kinetic_error = max(kinetic_error, abs(t_separated / t_atoms - 1))
assert kinetic_error < 1e-6

# Test: reduced moment from the inverse atomic mass matrix at many angles.
angles = np.linspace(0, 2 * np.pi, 25)
ir_atoms = np.array([atomic_reduced_moment(methyl, silyl, a) for a in angles])
assert np.max(np.abs(ir_atoms / IR - 1)) < 1e-10

# Test: outside the assumptions (one ligand is chlorine) the rule must fail.
chlorosilyl = make_top(M_SI, R_CSI, 1, [M_H, M_H, M_CL],
                       [R_SIH, R_SIH, 2.05], [0] * 3)
I2_CL = axial_moment(chlorosilyl)
rule_cl = I1 * I2_CL / (I1 + I2_CL)
true_cl = np.array([atomic_reduced_moment(methyl, chlorosilyl, a)
                    for a in angles])
assert np.ptp(true_cl) < 1e-9
assert abs(rule_cl / true_cl[0] - 1) > 0.01

# Test: Laplace-Beltrami operator on a product function (hbar = 1).
th, ph, c1, c2 = sp.symbols('theta phi chi1 chi2', real=True)
a1, a2, ab, m_lab, k_ax = map(sp.Integer, (2, 3, 7, 2, 1))
metric = sp.Matrix([
    [ab, 0, 0, 0],
    [0, ab * sp.sin(th)**2 + (a1 + a2) * sp.cos(th)**2,
     a1 * sp.cos(th), a2 * sp.cos(th)],
    [0, a1 * sp.cos(th), a1, 0],
    [0, a2 * sp.cos(th), 0, a2]])
root_g = sp.sqrt(metric.det())
inverse = metric.inv()
coords = (th, ph, c1, c2)
alpha_s = c2 - c1
polar_part = th**3 + 1
trial = (polar_part * sp.exp(sp.I * m_lab * ph)
         * sp.exp(sp.I * k_ax * (a1 * c1 + a2 * c2) / (a1 + a2))
         * sp.exp(sp.sin(alpha_s)))
operated = -sum(sp.diff(root_g * inverse[i, j] * sp.diff(trial, coords[j]),
                        coords[i])
                for i in range(4) for j in range(4)) / (2 * root_g)
ir_s = a1 * a2 / (a1 + a2)
top_part = ((sp.diff(polar_part, th, 2)
             + sp.cos(th) / sp.sin(th) * sp.diff(polar_part, th)) / polar_part
            - (m_lab - k_ax * sp.cos(th))**2 / sp.sin(th)**2)
separated = trial * (-top_part / (2 * ab) + k_ax**2 / (2 * (a1 + a2))
                     - (sp.cos(alpha_s)**2 - sp.sin(alpha_s)) / (2 * ir_s))
for values in ((0.7, 0.4, 1.1, 2.3), (1.9, 2.0, 0.2, 0.9)):
    point = dict(zip(coords, values))
    left = complex(operated.subs(point).evalf())
    right = complex(separated.subs(point).evalf())
    assert abs(left - right) < 1e-9 * max(1, abs(right))

# Test: two-angle quantum problem against separated twisted torsion problem.
V_LOW, M_MAX = 5.0, 14
ms = np.arange(-M_MAX, M_MAX + 1)
size = len(ms)
e1, e2 = rotor_constant(I1), rotor_constant(I2)
hop = np.eye(size, k=3)
h_two = (np.kron(np.diag(e1 * ms**2), np.eye(size))
         + np.kron(np.eye(size), np.diag(e2 * ms**2))
         + V_LOW / 2 * np.eye(size**2)
         - V_LOW / 4 * (np.kron(hop, hop.T) + np.kron(hop.T, hop)))
levels_two = np.linalg.eigvalsh(h_two)


def grid_levels(barrier, phase, n=180):
    """Sixth-order finite differences, u(alpha + 2 pi) = exp(i phase) u."""
    step = 2 * np.pi / n
    ham = np.diag(barrier / 2 * (1 - np.cos(3 * step * np.arange(n))))
    ham = ham.astype(complex)
    for shift, weight in zip(range(-3, 4), (1 / 90, -3 / 20, 3 / 2, -49 / 18,
                                            3 / 2, -3 / 20, 1 / 90)):
        for j in range(n):
            wraps, target = divmod(j + shift, n)
            ham[j, target] -= F * weight / step**2 * np.exp(1j * phase * wraps)
    return np.linalg.eigvalsh(ham)


e_axial = rotor_constant(I_SUM)
k_values = np.arange(-10, 11)
untwisted = grid_levels(V_LOW, 0.0)
joined = np.sort(np.concatenate(
    [e_axial * k**2 + grid_levels(V_LOW, 2 * np.pi * k * I1 / I_SUM)[:10]
     for k in k_values]))[:40]
plain = np.sort(np.concatenate(
    [e_axial * k**2 + untwisted[:10] for k in k_values]))[:40]
twist_error = np.max(np.abs(joined - levels_two[:40]))
plain_error = np.max(np.abs(plain - levels_two[:40]))
assert twist_error < 1e-4
assert plain_error > 0.02

# Test: the partition function factorizes when kT is well above F.
kt_test = 5.0
z_two = np.sum(np.exp(-levels_two / kt_test))
z_product = (np.sqrt(np.pi * kt_test / e_axial)
             * np.sum(np.exp(-untwisted / kt_test)))
factor_error = abs(z_product / z_two - 1)
assert factor_error < 1e-4


# ------------------------------------------------------ torsional thermochemistry
def torsion_levels(barrier, const_f=F, offset=0.0, m_max=60, six=0.0):
    m = np.arange(-m_max, m_max + 1)
    ham = np.diag(const_f * (m + offset)**2 + (barrier + six) / 2)
    for gap, height in ((3, barrier), (6, six)):
        band = np.eye(len(m), k=gap)
        ham = ham - height / 4 * (band + band.T)
    return np.linalg.eigvalsh(ham)


def thermo(levels, temperature, symmetry=3):
    """Partition function, entropy and heat capacity from levels."""
    x = levels / (KB * temperature)
    weight = np.exp(-x)
    total = weight.sum()
    mean = np.sum(x * weight) / total
    variance = np.sum((x - mean)**2 * weight) / total
    q_sum = total / symmetry
    return q_sum, R_GAS * (np.log(q_sum) + mean), R_GAS * variance


levels = torsion_levels(V3)
quantum = 3 * np.sqrt(V3 * F)
gap = levels[3] - levels[0]
splitting = levels[1] - levels[0]

# Test: small-oscillation gap and its first correction for a high barrier.
high = torsion_levels(50 * V3)
assert abs(high[3] - high[0] - (3 * np.sqrt(50 * V3 * F) - 9 * F / 4)) < 0.1


def q_free(temperature):
    return np.sqrt(8 * np.pi**3 * IR * AMU_A2 * const.k * temperature) / (3 * const.h)


def q_classical(temperature):
    return q_free(temperature) * i0e(V3 / (2 * KB * temperature))


# Test: free and hindered classical limits against quantum sums.
assert abs(thermo(torsion_levels(0.0), 1000.0)[0] / q_free(1000.0) - 1) < 1e-8
assert abs(q_classical(1000.0) / thermo(levels, 1000.0)[0] - 1) < 2e-3

print(f"C-H, Si-H, C-Si lengths (rough): {R_CH}, {R_SIH}, {R_CSI} angstrom")
print(f"masses H, C, Si: {M_H}, {M_C}, {M_SI} amu")
print(f"barrier V3 (rough): {V3:.1f} meV")
print(f"axial moment I1 of CH3: {I1:.4f} amu A^2")
print(f"axial moment I2 of SiH3: {I2:.4f} amu A^2")
print(f"sum I1+I2: {I_SUM:.4f} amu A^2")
print(f"transverse moment IB: {IB:.3f} amu A^2")
print(f"reduced moment Ir: {IR:.4f} amu A^2 = {IR * AMU_A2:.4e} kg m^2")
print(f"Ir from atomic mass matrix: {ir_atoms[0]:.4f} amu A^2")
print(f"largest relative kinetic-energy error: {kinetic_error:.1e}")
print(f"CH3-SiH2Cl (Si-Cl 2.05 A): product/sum {rule_cl:.4f} amu A^2")
print(f"CH3-SiH2Cl: true reduced moment {true_cl[0]:.4f} amu A^2")
print(f"two-angle test, barrier {V_LOW:.1f} meV, 40 levels:")
print(f"  error with K-dependent phase: {twist_error:.1e} meV")
print(f"  error with phase omitted: {plain_error:.3f} meV")
print(f"  factorized Z error at kT={kt_test:.1f} meV: {factor_error:.1e}")
print(f"F = hbar^2/(2 Ir): {F:.4f} meV")
print(f"harmonic torsional quantum: {quantum:.3f} meV")
print(f"harmonic quantum minus 9F/4: {quantum - 9 * F / 4:.3f} meV")
print(f"gap from ground to lower component of first excited level: {gap:.3f} meV")
print(f"ground tunnelling splitting: {1000 * splitting:.3f} micro-eV")

for temp in (298.15, 1000.0):
    q_h, s_h, c_h = thermo(levels, temp)
    ladder = quantum * (np.arange(2000) + 0.5)
    _, s_ho, c_ho = thermo(ladder, temp, symmetry=1)
    s_free = R_GAS * (0.5 + np.log(q_free(temp)))
    print(f"T = {temp:.2f} K, kT = {KB * temp:.3f} meV")
    print(f"  hindered q (from well bottom): {q_h:.4f}")
    print(f"  classical/quantum q: {q_classical(temp) / q_h:.5f}")
    print(f"  hindered S, C: {s_h:.3f}, {c_h:.3f} J/(mol K)")
    print(f"  harmonic S, C: {s_ho:.3f}, {c_ho:.3f} J/(mol K)")
    print(f"  free-rotor S, C: {s_free:.3f}, {R_GAS / 2:.3f} J/(mol K)")

T_HOT = 1000.0
s_hot = thermo(levels, T_HOT)[1]
for name, wrong in (("I1", I1), ("I2", I2), ("I1+I2", I_SUM)):
    s_wrong = thermo(torsion_levels(V3, rotor_constant(wrong), m_max=130),
                     T_HOT)[1]
    print(f"S error at 1000 K if {name} replaces Ir: "
          f"{s_wrong - s_hot:+.3f} J/(mol K)")

# Convergence of the plane-wave basis.
basis_shift = thermo(torsion_levels(V3, m_max=40), T_HOT)[1] - s_hot
assert abs(basis_shift) < 1e-3
print(f"S shift at 1000 K, cutoff m 60 -> 40: {basis_shift:.1e} J/(mol K)")

# Neglected effects: K dependence, barrier error, sixfold term, bending.
q_room = thermo(levels, 298.15)[0]
k_effect = max(abs(thermo(torsion_levels(V3, offset=d), 298.15)[0] / q_room - 1)
               for d in (0.15, 0.35, 0.5))
assert k_effect < 1e-10
print(f"K dependence of q at 298.15 K below 1e-10: {k_effect < 1e-10}")
s_barrier = thermo(torsion_levels(1.1 * V3), T_HOT)[1] - s_hot
s_barrier_room = (thermo(torsion_levels(1.1 * V3), 298.15)[1]
                  - thermo(levels, 298.15)[1])
print(f"S shift, barrier +10%, 298.15 K: {s_barrier_room:+.3f} J/(mol K)")
print(f"S shift, barrier +10%, 1000 K: {s_barrier:+.3f} J/(mol K)")
SIX = 2.0
s_six = thermo(torsion_levels(V3, six=SIX), 298.15)[1] - thermo(levels, 298.15)[1]
print(f"S shift, sixfold term {SIX:.1f} meV, 298.15 K: {s_six:+.4f} J/(mol K)")


def bend_rms(length, bend_quantum, temperature):
    b = rotor_constant(M_H * length**2)
    return np.sqrt(b / bend_quantum
                   / np.tanh(bend_quantum / (2 * KB * temperature)))


BEND_C, BEND_SI = 110.0, 90.0
rms_c = bend_rms(R_CH, BEND_C, T_HOT)
rms_si = bend_rms(R_SIH, BEND_SI, T_HOT)
bent = []
for _ in range(1000):
    d_c, d_si = rms_c * rng.normal(size=3), rms_si * rng.normal(size=3)
    twist = rng.uniform(0, 2 * np.pi)
    for sign in (1, -1):
        bent.append(atomic_reduced_moment(
            make_top(M_C, 0.0, -1, [M_H] * 3, [R_CH] * 3, sign * d_c),
            make_top(M_SI, R_CSI, 1, [M_H] * 3, [R_SIH] * 3, sign * d_si),
            twist))
bent_mean = np.mean(bent)
print(f"bend quanta CH3, SiH3 (rough): {BEND_C:.0f}, {BEND_SI:.0f} meV")
print(f"rms bends at 1000 K: {np.degrees(rms_c):.1f}, "
      f"{np.degrees(rms_si):.1f} degrees")
print(f"mean Ir change by bending: {100 * (bent_mean / IR - 1):+.1f} percent")
print(f"S shift with Ir held constant at that mean: "
      f"{0.5 * R_GAS * np.log(bent_mean / IR):+.2f} J/(mol K)")
print("all tests passed")
```

It prints:

```
C-H, Si-H, C-Si lengths (rough): 1.09, 1.48, 1.87 angstrom
masses H, C, Si: 1.008, 12.011, 28.085 amu
barrier V3 (rough): 70.0 meV
axial moment I1 of CH3: 3.1936 amu A^2
axial moment I2 of SiH3: 5.8878 amu A^2
sum I1+I2: 9.0814 amu A^2
transverse moment IB: 45.706 amu A^2
reduced moment Ir: 2.0705 amu A^2 = 3.4382e-47 kg m^2
Ir from atomic mass matrix: 2.0705 amu A^2
largest relative kinetic-energy error: 2.9e-08
CH3-SiH2Cl (Si-Cl 2.05 A): product/sum 3.1205 amu A^2
CH3-SiH2Cl: true reduced moment 2.9993 amu A^2
two-angle test, barrier 5.0 meV, 40 levels:
  error with K-dependent phase: 9.2e-09 meV
  error with phase omitted: 0.605 meV
  factorized Z error at kT=5.0 meV: 1.7e-07
F = hbar^2/(2 Ir): 1.0094 meV
harmonic torsional quantum: 25.218 meV
harmonic quantum minus 9F/4: 22.947 meV
gap from ground to lower component of first excited level: 22.637 meV
ground tunnelling splitting: 2.777 micro-eV
T = 298.15 K, kT = 25.693 meV
  hindered q (from well bottom): 1.1357
  classical/quantum q: 1.02200
  hindered S, C: 10.674, 7.707 J/(mol K)
  harmonic S, C: 8.795, 7.678 J/(mol K)
  free-rotor S, C: 13.238, 4.157 J/(mol K)
T = 1000.00 K, kT = 86.173 meV
  hindered q (from well bottom): 3.7856
  classical/quantum q: 1.00070
  hindered S, C: 17.948, 4.769 J/(mol K)
  harmonic S, C: 18.561, 8.255 J/(mol K)
  free-rotor S, C: 18.269, 4.157 J/(mol K)
S error at 1000 K if I1 replaces Ir: +1.798 J/(mol K)
S error at 1000 K if I2 replaces Ir: +4.337 J/(mol K)
S error at 1000 K if I1+I2 replaces Ir: +6.137 J/(mol K)
S shift at 1000 K, cutoff m 60 -> 40: -1.1e-07 J/(mol K)
K dependence of q at 298.15 K below 1e-10: True
S shift, barrier +10%, 298.15 K: -0.382 J/(mol K)
S shift, barrier +10%, 1000 K: -0.065 J/(mol K)
S shift, sixfold term 2.0 meV, 298.15 K: -0.0700 J/(mol K)
bend quanta CH3, SiH3 (rough): 110, 90 meV
rms bends at 1000 K: 9.6, 8.5 degrees
mean Ir change by bending: -2.4 percent
S shift with Ir held constant at that mean: -0.10 J/(mol K)
all tests passed
```
